Partially polarised Hartree-Fock states of the electron gas: two derivations

LECTURER: Here is the claim. In the Hartree-Fock electron gas at zero field, a partially polarised fluid is stationary under one condition, k↑ + k↓ = 2/(πa₀), and there the energy is a maximum. That point exists for 3.80 < r_s < 6.03.

STUDENT: I doubt the maximum. Kinetic energy opposes polarisation and exchange favours it. Their compromise should be a minimum.

LECTURER: Balance fixes where the slope vanishes. The sign change of the slope decides between minimum and maximum, so we need that sign.

First the conventions. Lengths are in Bohr radii a₀ and energies in hartrees. The temperature is zero and a rigid uniform background neutralises the charge. The density n = n↑ + n↓ is fixed, and each spin fills a sphere of radius k_σ, so n_σ = k_σ³/(6π²). The polarisation is ζ = (n↑ − n↓)/n, with 0 ≤ ζ ≤ 1. Also

4πr_s³/3 = 1/n,  k_F = (3π²n)^(1/3) = 1/(αr_s),  α = (4/(9π))^(1/3).

Hence k↑ = k_F(1 + ζ)^(1/3) and k↓ = k_F(1 − ζ)^(1/3). "Locally stable" means that every sufficiently small allowed change of ζ raises the energy.

FIRST DERIVATION: MOVE ELECTRONS BETWEEN THE FERMI SURFACES

LECTURER: For occupations f_σ(k) in a volume Ω, the Hartree-Fock energy is

E = Σ_σ Σ_k f_σ(k) k²/2 − ½ Σ_σ Σ_(k≠q) f_σ(k) f_σ(q) 4π/(Ω|k − q|²).

Differentiate with respect to one occupation. In the limit of large Ω, the cost of adding an electron at wave vector k is

ε_σ(k) = k²/2 − ∫_(q<k_σ) d³q/(2π)³ · 4π/|k − q|².

STUDENT: That integral gives a logarithm.

LECTURER: For general k it does. We need it on the Fermi surface. Put the origin at k, a point on the surface of the filled sphere. A ray at angle θ to the inward normal stays inside for a length 2k_σ cos θ. The volume element contains the squared distance, which cancels the denominator:

∫ d³q/|k − q|² = 2π ∫₀¹ 2k_σ c dc = 2πk_σ,  with c = cos θ.

Multiplying by 4π/(2π)³ = 1/(2π²) gives k_σ/π. The Fermi-level energy is therefore

μ_σ = k_σ²/2 − k_σ/π.

Raising ζ by dζ moves n dζ/2 electrons per volume from down to up. The energy per electron, e, thus obeys

de/dζ = (μ↑ − μ↓)/2 = ¼ (k↑ − k↓)(k↑ + k↓ − 2/π).

STUDENT: For 0 < ζ < 1 the first bracket is positive, so the second must vanish. That gives your condition, but not yet a maximum.

LECTURER: Follow the sum as ζ grows:

d(k↑ + k↓)/dζ = (k_F/3)[(1 + ζ)^(−2/3) − (1 − ζ)^(−2/3)] < 0.

The sum falls steadily from 2k_F at ζ = 0 to 2^(1/3)k_F at ζ = 1. If it crosses 2/π, it does so once, and the slope of e changes from positive to negative. That is a maximum.

STUDENT: And if it doesn't cross?

LECTURER: Then there is no stationary point inside. A crossing needs 2^(1/3)k_F < 2/π < 2k_F. With k_F = 1/(αr_s) this reads

π/2^(2/3) < αr_s < π,

or 3.80 < r_s < 6.03.

STUDENT: What about the end points? At ζ = 0 the slope vanishes, and at ζ = 1 it needn't.

LECTURER: Use its sign nearby. Just above ζ = 0 the slope is positive if 2k_F > 2/π, so the paramagnet is locally stable for αr_s < π. At ζ = 1 the one allowed move is downwards in ζ. It costs energy if the slope there is negative, 2^(1/3)k_F < 2/π, so the ferromagnet is locally stable for αr_s > π/2^(2/3).

STUDENT: Do the limits themselves count as stable?

LECTURER: No. At αr_s = π the sum lies below 2/π for every ζ > 0, so the energy falls as soon as we leave the paramagnet. At αr_s = π/2^(2/3) the sum lies above 2/π for every ζ < 1, so the energy falls as soon as we leave the ferromagnet. These two values are the spinodals, where a local minimum is lost.

SECOND DERIVATION: WRITE THE TOTAL ENERGY IN ONE VARIABLE

STUDENT: You never computed the total energy. I'd trust the result more if it came out of that.

LECTURER: Then let's forget the Fermi-level energies and work in real space. The one-particle density matrix of one spin is

ρ_σ(r) = k_σ³ j₁(y)/(2π²y),  y = k_σr,  j₁(y) = sin y/y² − cos y/y.

Its exchange energy per volume is

−½ ∫ d³r |ρ_σ(r)|²/r = −(k_σ⁴/(2π³)) ∫₀^∞ j₁(y)²/y dy.

STUDENT: You'll need that last integral.

LECTURER: Set u = y j₁ = sin y/y − cos y. It satisfies u″ + (1 − 2/y²)u = 0. Therefore

d/dy [u′² + u² − 2u²/y²] = 4u²/y³ = 4j₁²/y.

The bracket is 0 at y = 0 and tends to sin²y + cos²y = 1 at large y. The integral is 1/4 and the exchange energy per volume is −k_σ⁴/(8π³). The kinetic energy per volume is k_σ⁵/(20π²). Write k_σ = k_F x_σ and divide by n = k_F³/(3π²):

e = (3/20) k_F² (x↑⁵ + x↓⁵) − (3/(8π)) k_F (x↑⁴ + x↓⁴),  with x↑³ + x↓³ = 2.

STUDENT: Two variables and a cubic constraint.

LECTURER: Use the sum S = x↑ + x↓ and the product p = x↑x↓. The constraint S³ − 3Sp = 2 gives

p = (S² − 2/S)/3.

This p increases with S. Since p³ = (1 + ζ)(1 − ζ) = 1 − ζ², a larger S means a smaller ζ. The paramagnet sits at S = 2 and the ferromagnet at S = 2^(1/3). Now eliminate p:

x↑⁴ + x↓⁴ = S⁴ − 4S²p + 2p² = [8(2S³ + 1)/S² − S⁴]/9,
x↑⁵ + x↓⁵ = S⁵ − 5S³p + 5Sp² = [5(2S² + 4/S) − S⁵]/9.

Their derivatives share a factor:

d(x↑⁴ + x↓⁴)/dS = −(4/9)(S³ − 2)²/S³,
d(x↑⁵ + x↓⁵)/dS = −(5/9)(S³ − 2)²/S².

Inserting them in e gives

de/dS = −(k_F/12) · [(S³ − 2)²/S³] · (k_F S − 2/π).

STUDENT: So for 2^(1/3) < S < 2 the sign rests on the last bracket.

LECTURER: Yes. The energy rises with S below S* = 2/(πk_F) = 2αr_s/π and falls above it. If S* lies between 2^(1/3) and 2, it is the single interior stationary point and a maximum. There k_F S* = k↑ + k↓ = 2/π, as before.

STUDENT: And both spinodals?

LECTURER: The paramagnet, at the upper end, is a local minimum if S* < 2, which is αr_s < π. The ferromagnet, at the lower end, is one if S* > 2^(1/3), which is αr_s > π/2^(2/3). At S* = 2 the energy falls on leaving the upper end, and at S* = 2^(1/3) it falls on leaving the lower one, so the inequalities are strict.

THE BARRIER AT THE BLOCH POINT

STUDENT: Then between the spinodals both ends are minima with a hill between them. How high is it?

LECTURER: Take the Bloch point, where the two ends have equal energy. Let g = 2^(1/3), so that g³ = 2, g⁴ − 2 = 2(g − 1) and g⁵ − 2 = 2(g² − 1). Equal energies require

(3/10) k_F² (g² − 1) = (3/(4π)) k_F (g − 1),  so k_F = 5/(2π(1 + g)).

This is r_s = 5.45, between the spinodals. The top of the hill is at

S* = 4(1 + g)/5 = 1.808,  ζ* = √(1 − p*³) = 0.791,

where p* is p at S*. For the height, replace 1/π by k_F S*/2 in e and subtract the paramagnetic value:

Δe = k_F² [(3/20)(x↑⁵ + x↓⁵ − 2) − (3/16) S* (x↑⁴ + x↓⁴ − 2)],  with x↑ and x↓ taken at S*.

STUDENT: Quick check: at the upper end x↑ = x↓ = 1, so both terms in the bracket vanish. The hill vanishes at the paramagnetic spinodal, as it should.

LECTURER: And at the Bloch point Δe = 19.8 meV per electron. Going from ζ = 0 to ζ*, the kinetic energy rises by 361.7 meV and exchange lowers the energy by 341.9 meV. The barrier is the difference. It is equally high from the ferromagnetic side, because the two ends have the same energy.

STUDENT: Could a larger set of trial states turn the hilltop into a stable state?

LECTURER: No. If the larger set contains these states, the neighbours of lower energy are still there. The converse fails: a minimum within our set need not remain one when new directions are added. So the two statements of local stability refer to changes of ζ.

WHAT EACH ROUTE ASSUMES

STUDENT: Which premises do the routes share?

LECTURER: Zero temperature, zero field, fixed uniform density, a neutralising background, a parabolic band with the bare electron mass, and bare Coulomb exchange without correlation. The spins are quantised along one axis, and each spin fills one sphere.

STUDENT: And separately?

LECTURER: The first route assumes that the energy is differentiable in the occupations, so that an infinitesimal transfer costs the difference of the Fermi-level energies. It uses the momentum-space interaction in the limit of large volume, and the steady fall of k↑ + k↓ with ζ. It differentiates the total energy without evaluating it for the filled spheres.

The second route assumes that the exchange energy follows from the one-particle density matrix of an infinite uniform system. It uses the density constraint to reduce the total energy to a function of S. It needs no orbital energies.

STUDENT: Do the two slopes agree, or just their zeros?

LECTURER: The slopes agree. From x_σ = (1 ± ζ)^(1/3),

dS/dζ = (x↑⁻² − x↓⁻²)/3 = −(x↑ − x↓)S/(3p²) = −3S³(x↑ − x↓)/(S³ − 2)².

Multiply by de/dS and the factor (S³ − 2)²/S³ cancels. What remains is ¼(k↑ − k↓)(k↑ + k↓ − 2/π), the slope from the first route.